# Recombination on a gasket: rate coefficient and order

I consider atoms A that hop on a model oxide surface and recombine on contact, A + A → A₂, after which the molecule leaves at once. The connected adsorption sites are assumed to form an infinite Sierpinski gasket without an outer corner. Each atom hops at a constant frequency $\nu$ to a randomly chosen nearest neighbour, so $x=\nu t$ is its mean number of hops in time $t$. The coverage $n$ is the number of atoms per site, and the rate $R$ counts atoms lost per site and time. The sign $\sim$ means proportional for large $x$.

## Problem 1. How long does a doubled step take?

A walker starts at a corner $O$ shared by two triangles of side 2. Find the mean number of hops until it first reaches another corner of either triangle.

**Solution.** The two triangles are equivalent, so I need one of them, with corners $O,P,Q$. Let $a$ be a midpoint adjacent to $O$, and $c$ the midpoint between $P$ and $Q$. By symmetry both midpoints adjacent to $O$ have the same mean remaining time $T_a$. At $P$ and $Q$ the remaining time is zero. Counting one hop and averaging over the neighbours gives

$$T_O=1+T_a,\qquad T_a=1+\tfrac14(T_O+T_a+T_c),\qquad T_c=1+\tfrac12T_a .$$

The solution is $T_a=4$, $T_c=3$ and $T_O=5$. The four outer corners are reached with equal probability, so the walk seen at these corners is again a nearest-neighbour walk, on a gasket of doubled spacing. Repeating the argument, a step of length $2^j$ takes $5^j$ hops on average.

## Problem 2. What is the spectral dimension?

The spectral dimension $d_s$ is defined by the probability of being back at the start after $x$ hops, $P(x)\sim x^{-d_s/2}$. Find $d_s$ for the gasket.

**Solution.** A triangle of side $2^j$ consists of three triangles of half the side, which share three corners. Its number of sites therefore obeys $V_{j+1}=3V_j-3$ with $V_0=3$, so

$$V_j=\frac{3^{j+1}+3}{2}\sim 3^j .$$

My scaling premise is that after $5^j$ hops the walker is spread over a region of side $2^j$, with a return probability proportional to $1/V_j$. I take the power law through these points:

$$P(x)\sim x^{-\ln3/\ln5},\qquad d_s=\frac{2\ln3}{\ln5}.$$

This is $d_s=$ 1.365, which is below 2.

## Problem 3. How many distinct sites are visited?

Let $S(x)$ be the mean number of distinct sites visited in $x$ hops. Find its exponent for $d_s<2$.

**Solution.** I write $b=d_s/2$. The expected number of returns to the start between hop 1 and hop $x$ scales as

$$\int_1^x s^{-b}\,ds=\frac{x^{1-b}-1}{1-b}\sim x^{1-b}\qquad(b<1).$$

I assume that the mean number of visits per visited site scales in the same way. The number of distinct sites times the visits per site must give the number of hops, hence

$$S(x)\sim\frac{x}{x^{1-b}}=x^{b}=x^{d_s/2}.$$

## Problem 4. Does a line confirm this?

Compute $S$ for a symmetric nearest-neighbour walk on a line, without the scaling premise.

**Solution.** Hop $j$ lands on a new site if the walk, read backwards from there, does not return to its starting point within $j$ hops. For a symmetric walk the reversed path has the same probability as the forward one. The probability of no return through hop $2i$ is $u_i=\binom{2i}{i}/4^i$, a standard result for this walk. It also holds through hop $2i+1$, because a return needs an even number of hops. Counting the starting site as hop 0, I get after $N=2m-1$ hops

$$S=2\sum_{i=0}^{m-1}u_i=4m\,u_m\sim\sqrt{\frac{8N}{\pi}},$$

where the last step uses Stirling's formula, $u_m\to1/\sqrt{\pi m}$. The exponent is $1/2$, which is $d_s/2$ with $d_s=1$.

## Problem 5. What becomes of the rate coefficient?

Find $k(t)$ in $dn/dt=-k\,n^2$ for atoms that all start at $t=0$ at random sites.

**Solution.** In a time $dt$ an atom reaches $dS$ new sites. My closure is that each of them holds a partner with probability $n$, so the loss probability per atom is proportional to $n\,dS$. A constant factor $g$ accounts for the motion of the partner and for the loss of two atoms per event. With $S=A x^b$ and $c=gA$,

$$k=g\frac{dS}{dt}=c\,b\,\nu\,(\nu t)^{-h},\qquad h=1-b=1-\frac{d_s}{2}.$$

For $d_s<2$ the coefficient falls with time, since an atom increasingly revisits sites it has already searched. On the gasket $h=$ 0.317.

## Problem 6. How does a batch decay?

Integrate the rate law from a coverage $n_0$, with the power law for $k$ taken to hold from $t=0$. Then find the order seen in the limit $n_0\to\infty$.

**Solution.** Separating variables gives

$$\frac1n-\frac1{n_0}=\int_0^t k\,dt'=c\,(\nu t)^{b}\;\propto\;t^{d_s/2}.$$

The integral converges at $t=0$ because $h<1$. For $n_0\to\infty$ I have $n=1/[c(\nu t)^b]$, and eliminating the time yields

$$-\frac{dn}{dt}=\nu\,b\,c^{1/b}\,n^{1+1/b}.$$

The rate law contains $n^2$, but the rate follows the power $1+1/b=1+2/d_s$ of the coverage, because $k$ itself is tied to $n$ through the time.

## Problem 7. What is the order in a steady state?

Atoms now arrive at random sites with a constant flux $F$ per site, and recombination is the only loss. Find $X=d\ln R/d\ln n$.

**Solution.** In the steady state $R=F$, and Little's law gives the mean lifetime $\tau=n/R$. The atoms have different ages, so I need a second closure: $k$ is evaluated at an age $\lambda\tau$ with a constant $\lambda$. Then

$$R=c\,b\,\nu\left(\frac{\lambda\nu n}{R}\right)^{b-1}n^2 .$$

Collecting the powers of $R$ gives $R^b=c\,b\,\lambda^{b-1}\nu^b n^{1+b}$, and so

$$R=\nu\left(c\,b\,\lambda^{b-1}\right)^{1/b}n^{X},\qquad X=1+\frac1b=1+\frac{2}{d_s}=\frac{2-h}{1-h}.$$

The constants $\nu$, $c$ and $\lambda$ enter the prefactor but not the order. A line gives $X=3$. A percolation cluster gives $X=5/2$ if the Alexander–Orbach value $d_s=4/3$ is adopted. As $d_s\to2$ from below, $h\to0$ and $X\to2$, the classical second order.

## Problem 8. What does the gasket surface do?

Take an assumed hop frequency of 10⁶ s$^{-1}$ and assumed constants $c=$ 1 and $\lambda=$ 1.

1. A batch starts at $n_0=$ 0.05. Find $k$ and $n$ after 1 ms and 10 ms.
2. A steady flux of 1 atom per site and second is supplied. Find $n$, $\tau$ and the order, and the response to a doubled flux.

**Solution.** For the batch I insert $b=$ 0.683 into the formulas of Problems 5 and 6:

| $t$ (ms) | $k$ (s$^{-1}$) | $n$ |
|---|---|---|
| 1 | 7.62 × 10⁴ | 0.00760 |
| 10 | 3.67 × 10⁴ | 0.00179 |

Between the two rows $k$ falls by a factor of 2.08. A constant rate coefficient would have no such factor.

For the steady state, Problem 7 gives

$$n=\left[\frac{F}{\nu\,(c\,b\,\lambda^{b-1})^{1/b}}\right]^{1/X},\qquad X=1+\frac{\ln5}{\ln3}.$$

The order is $X=$ 2.465. The coverage is $n=$ 0.00462, and the mean lifetime is $\tau=$ 4.62 ms. These two values belong to the model with its assumed constants, while $X$ follows from the gasket geometry and the closures.

Doubling the flux multiplies the coverage by $2^{1/X}=$ 1.32. Second-order kinetics with a constant $k$ would give $2^{1/2}=$ 1.41. The coverage on the gasket thus responds more weakly to the flux. Read the other way, doubling the coverage raises the recombination rate by a factor of 5.52, compared with 4 for constant $k$.